# Shallow Donors in Supercells: Required Size and the Screened Tail: a program that tests the result

```python
"""
Shallow donor in the effective-mass model: supercell size and screened tail.

Result under test:
 (a) the level of an ionized donor in a cubic cell of side L forms a band of
     width ~ L exp(-L), centred at -1/2 + alpha/L - 2 pi/L^3;
 (b) a semilocal functional leaves the neutral donor's electron exposed to its
     own screened Hartree repulsion, so the -1/r tail is lost; screened
     self-exchange restores it.
Effective units: length a* = (eps/m) a0, energy Ha* = (m/eps^2) Ha = 2 Ry*.
m: band mass / electron mass, eps: static dielectric constant of the host.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import erfc
from pyscf import gto, scf, dft

# ---------- model parameters and effective units ----------
mass, eps, r_s, valence = 0.2, 10.0, 2.0, 4
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_mev = const.physical_constants["Hartree energy in eV"][0] * 1e3
a_eff = eps / mass                        # in a0
a_eff_nm = a_eff * bohr_nm
ry_eff_mev = 0.5 * hartree_mev * mass / eps**2
host_density = 3 / (4 * np.pi * r_s**3)   # electrons per a0^3


def atoms_in_cell(side):
    """Number of host atoms in a cube whose side is given in a*."""
    return host_density * (side * a_eff)**3 / valence


# ---------- periodic ionized donor, symmetrized plane waves ----------
def lowest_level(side, offset, g_max=10.0):
    """Lowest fully symmetric level; offset 0 is Gamma, 0.5 is the corner R."""
    n_max = max(g_max * side / (2 * np.pi), 8.0)
    axis = np.arange(-int(n_max) - 2, int(n_max) + 3) + offset
    points = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
    points = points.reshape(-1, 3)
    points = points[(points**2).sum(1) <= n_max**2]
    reps, star, count = np.unique(np.sort(np.abs(points), axis=1), axis=0,
                                  return_inverse=True, return_counts=True)
    star = star.ravel()
    norm2 = (points**2).sum(1)
    ham = np.zeros((len(reps), len(reps)))
    for i, rep in enumerate(reps):
        dist2 = norm2 - 2 * points @ rep + rep @ rep
        same = dist2 < 0.1
        dist2[same] = 1.0
        pot = -1 / (np.pi * side * dist2)
        pot[same] = 0.0                   # zero average potential
        row = np.bincount(star, weights=pot, minlength=len(reps))
        ham[i] = np.sqrt(count[i] / count) * row
        ham[i, i] += 0.5 * (2 * np.pi / side)**2 * (rep @ rep)
    ham = 0.5 * (ham + ham.T)
    return eigh(ham, eigvals_only=True, subset_by_index=[0, 0])[0]


def band(side):
    """Return (width, centre) of the donor band in Ha*."""
    gamma, corner = lowest_level(side, 0.0), lowest_level(side, 0.5)
    return corner - gamma, 0.5 * (corner + gamma)


# Image constant alpha of the simple cubic lattice by an Ewald sum
ints = np.arange(-6, 7)
lattice = np.stack(np.meshgrid(ints, ints, ints), -1).reshape(-1, 3)
dist = np.sqrt((lattice**2).sum(1))
dist = dist[dist > 0]


def image_constant(eta):
    g2 = (2 * np.pi * dist)**2
    return -(np.sum(erfc(eta * dist) / dist)
             + 4 * np.pi * np.sum(np.exp(-g2 / (4 * eta**2)) / g2)
             - np.pi / eta**2 - 2 * eta / np.sqrt(np.pi))


alpha = image_constant(2.0)
assert abs(alpha - image_constant(1.5)) < 1e-8

sides = [4, 5, 6, 7, 8, 10, 12, 14]
bands = {side: band(side) for side in sides}
widths = np.array([bands[side][0] for side in sides])
assert np.all(np.diff(widths) < 0) and widths[-1] > 0


def centre_formula(side):
    return -0.5 + alpha / side - 2 * np.pi / side**3


# The cutoff error at the cusp is common to both cells and drops out here
centre_change = bands[12][1] - bands[14][1]
centre_change_formula = centre_formula(12) - centre_formula(14)
assert abs(centre_change - centre_change_formula) < 2e-4
# Absolute comparison: the cusp error is about 16/(3 pi Gmax^3) = 1.7e-3
assert abs(bands[12][1] - centre_formula(12)) < 2.5e-3
decay = -np.log((bands[14][0] / 14) / (bands[10][0] / 10)) / 4
assert abs(decay - 1) < 0.2               # cutoff error and slow prefactor remain


def side_for_width(target):
    return np.interp(-np.log(target), -np.log(widths), sides)


side_10, side_1 = side_for_width(0.05), side_for_width(0.005)
width_10, width_1 = band(side_10)[0], band(side_1)[0]
assert abs(width_10 / 0.05 - 1) < 0.06    # interpolation error only
assert abs(width_1 / 0.005 - 1) < 0.10

small_side = (216 * valence / host_density)**(1 / 3) / a_eff
small_width = band(small_side)[0]
small_free = 1.5 * (np.pi / small_side)**2
small_first_order = small_free - (29 / 6) / (np.pi * small_side)
assert abs(small_width - small_first_order) < 0.5

# ---------- semilocal kernel: contact term only ----------
q, f_sym, e_sym = sp.symbols("q f e", positive=True)
c_sym = (e_sym - 1) / (4 * sp.pi)
bare = 4 * sp.pi / q**2 + f_sym
screened = sp.together(bare / (1 + c_sym * q**2 * bare))
tail_coeff = sp.limit(sp.cancel(screened * q**2), q, 0)
contact = sp.limit(sp.cancel(screened - 4 * sp.pi / (e_sym * q**2)), q, 0)
assert sp.simplify(tail_coeff - 4 * sp.pi / e_sym) == 0
assert sp.simplify(contact - f_sym / e_sym**2) == 0

peak_density = 1 / (np.pi * a_eff**3)


def kernel_from_library(functional):
    """Same-spin response of v_xc to the peak donor density."""
    half = host_density / 2
    rho = np.array([[half, half + peak_density], [half, half]])
    v_up = dft.libxc.eval_xc(functional, rho, spin=1, deriv=1)[1][0][:, 0]
    return (v_up[1] - v_up[0]) / peak_density


kernel_x = -(6 / np.pi)**(1 / 3) / 3 * (host_density / 2)**(-2 / 3)
assert abs(kernel_from_library("lda,") / kernel_x - 1) < 1e-3
kernel_xc = kernel_from_library("lda,vwn")
contact_strength = kernel_xc * mass**2 / eps   # unscreened, Ha* a*^3

# ---------- neutral donor with self-repulsion, radial solution ----------
step, r_max = 0.02, 60.0
r = step * np.arange(1, int(r_max / step))


def hartree(u):
    """Potential of the density u^2/(4 pi r^2)."""
    charge = u**2 * step
    inner = np.cumsum(charge) - 0.5 * charge
    shell = charge / r
    outer = np.cumsum(shell[::-1])[::-1] - 0.5 * shell
    return inner / r + outer


def donor(occupation, strength=0.0):
    """Self-consistent level, self-repulsion J, orbital u, potential v_H."""
    self_pot = np.zeros_like(r)
    off = np.full(len(r) - 1, -0.5 / step**2)
    for _ in range(250):
        level, vec = eigh_tridiagonal(1 / step**2 - 1 / r + self_pot, off,
                                      select="i", select_range=(0, 0))
        u = vec[:, 0] / np.sqrt(step)
        v_h = hartree(u)
        new = occupation * (v_h + strength * u**2 / (4 * np.pi * r**2))
        change = np.max(np.abs(new - self_pot))
        if change < 1e-7:
            break
        self_pot = self_pot + 0.4 * (new - self_pot)
    assert change < 1e-7
    return level[0], np.sum(u**2 * v_h) * step, u, v_h


level_empty, _, u_empty, _ = donor(0.0)
level_full, repulsion, u_full, v_full = donor(1.0)
level_half = donor(0.5)[0]
energy_full = level_full - 0.5 * repulsion
assert abs(level_empty + 0.5) < 2e-4
nodes, weights = np.polynomial.legendre.leggauss(6)
occupation_integral = sum(0.5 * w * donor(0.5 * (x + 1))[0]
                          for x, w in zip(nodes, weights))
assert abs(occupation_integral - energy_full) < 2e-4
radius_empty = np.sum(u_empty**2 * r) * step
radius_full = np.sum(u_full**2 * r) * step
seen = {d: 1 - d * np.interp(d, r, v_full) for d in (2, 5, 10, 20)}
assert seen[20] < 0.01 and seen[2] > seen[5] > seen[10] > seen[20]
level_contact = donor(1.0, contact_strength)[0]
contact_shift = level_contact - level_full
assert abs(contact_shift) < 0.02

# Gaussian-basis Hartree-Fock on a unit charge, in the same scaled units
basis = {"H": [[0, [0.004 * 2.6**k, 1.0]] for k in range(15)]}
pair = scf.RHF(gto.M(atom="H 0 0 0", basis=basis, charge=-1, spin=0,
                     verbose=0))
pair_energy = pair.kernel()
single = scf.UHF(gto.M(atom="H 0 0 0", basis=basis, spin=1, verbose=0))
single.kernel()
assert pair.converged and single.converged
level_exchange = single.mo_energy[0][0]
assert abs(pair.mo_energy[0] - level_full) < 5e-4
assert abs(pair_energy / 2 - energy_full) < 5e-4
assert abs(level_exchange + 0.5) < 5e-4   # self-exchange restores the tail

# ---------- output ----------
print(f"band mass m = {mass} , eps = {eps} , r_s = {r_s} a0")
print(f"valence electrons per atom = {valence}")
print(f"a* = {a_eff:.1f} a0 = {a_eff_nm:.3f} nm")
print(f"Ry* = {ry_eff_mev:.2f} meV")
print(f"image constant alpha = {alpha:.6f}")
for side in sides:
    print(f"L = {side:2d} a*: band width = {2*bands[side][0]:.5f} Ry*, "
          f"centre = {2*bands[side][1]:.4f} Ry*")
print(f"centre formula at L = 12 a*: {2*centre_formula(12):.4f} Ry*")
print(f"centre change L = 14 to 12 a*: computed {2*centre_change:.5f} Ry*, "
      f"formula {2*centre_change_formula:.5f} Ry*")
print(f"decay rate of width/L from 10 to 14 a* = {decay:.3f} per a*")
for name, side, width in (("10%", side_10, width_10), ("1%", side_1, width_1)):
    print(f"side for width {name} of Ry* = {side:.2f} a* = "
          f"{side*a_eff_nm:.1f} nm (width there {2*width:.4f} Ry*)")
    print(f"  atoms in that cell = {atoms_in_cell(side):.2e}")
    print(f"  image shift alpha/L there = {2*alpha/side:.3f} Ry*")
    print(f"  next term -2pi/L^3 there = {-4*np.pi/side**3:.4f} Ry*")
print(f"side where alpha/L alone is 10% of Ry* = {20*alpha:.1f} a*")
print(f"216-atom cell: L = {small_side:.3f} a* = "
      f"{small_side*a_eff_nm:.2f} nm")
print(f"  band width = {2*small_width:.2f} Ry* = "
      f"{2*small_width*ry_eff_mev/1e3:.2f} eV")
print(f"  free-electron width = {2*small_free:.2f} Ry*, "
      f"first order = {2*small_first_order:.2f} Ry*")
print(f"host density = {host_density:.5f} a0^-3, "
      f"peak donor density = {peak_density:.2e} a0^-3")
print(f"local kernel: exchange {kernel_x:.3f}, "
      f"with correlation {kernel_xc:.3f} Ha a0^3")
print(f"contact strength, unscreened = {contact_strength:.4f} Ha* a*^3")
print(f"level shift from contact term = {2*contact_shift:.5f} Ry*")
print(f"semilocal level, empty donor = {2*level_empty:.4f} Ry*")
print(f"semilocal level, half filled = {2*level_half:.4f} Ry*")
print(f"semilocal level, neutral donor = {2*level_full:.4f} Ry* = "
      f"{2*level_full*ry_eff_mev:.2f} meV")
print(f"self-repulsion J, neutral donor = {2*repulsion:.4f} Ry*")
print(f"total-energy difference E(1) = {2*energy_full:.4f} Ry* = "
      f"{2*energy_full*ry_eff_mev:.2f} meV")
print(f"integral of level over occupation = {2*occupation_integral:.4f} Ry*")
print(f"Gaussian-basis check: level {2*pair.mo_energy[0]:.4f} Ry*, "
      f"half pair energy {pair_energy:.4f} Ry*")
print(f"level with screened self-exchange = {2*level_exchange:.4f} Ry*")
print(f"mean radius: correct {radius_empty:.3f} a*, "
      f"semilocal neutral {radius_full:.3f} a*")
for d, charge_seen in seen.items():
    print(f"charge seen at r = {d:2d} a*, semilocal neutral donor = "
          f"{charge_seen:.5f} (correct tail: 1)")
print("success")
```

Output:

```
band mass m = 0.2 , eps = 10.0 , r_s = 2.0 a0
valence electrons per atom = 4
a* = 50.0 a0 = 2.646 nm
Ry* = 27.21 meV
image constant alpha = 2.837297
L =  4 a*: band width = 0.95938 Ry*, centre = 0.3292 Ry*
L =  5 a*: band width = 0.45748 Ry*, centre = 0.0467 Ry*
L =  6 a*: band width = 0.21624 Ry*, centre = -0.1169 Ry*
L =  7 a*: band width = 0.09789 Ry*, centre = -0.2290 Ry*
L =  8 a*: band width = 0.04239 Ry*, centre = -0.3152 Ry*
L = 10 a*: band width = 0.00724 Ry*, centre = -0.4427 Ry*
L = 12 a*: band width = 0.00115 Ry*, centre = -0.5316 Ry*
L = 14 a*: band width = 0.00017 Ry*, centre = -0.5963 Ry*
centre formula at L = 12 a*: -0.5344 Ry*
centre change L = 14 to 12 a*: computed 0.06477 Ry*, formula 0.06486 Ry*
decay rate of width/L from 10 to 14 a* = 1.015 per a*
side for width 10% of Ry* = 6.97 a* = 18.4 nm (width there 0.1001 Ry*)
  atoms in that cell = 3.16e+05
  image shift alpha/L there = 0.814 Ry*
  next term -2pi/L^3 there = -0.0371 Ry*
side for width 1% of Ry* = 9.63 a* = 25.5 nm (width there 0.0101 Ry*)
  atoms in that cell = 8.34e+05
  image shift alpha/L there = 0.589 Ry*
  next term -2pi/L^3 there = -0.0141 Ry*
side where alpha/L alone is 10% of Ry* = 56.7 a*
216-atom cell: L = 0.614 a* = 1.62 nm
  band width = 73.37 Ry* = 2.00 eV
  free-electron width = 78.51 Ry*, first order = 73.50 Ry*
host density = 0.02984 a0^-3, peak donor density = 2.55e-06 a0^-3
local kernel: exchange -6.824, with correlation -6.062 Ha a0^3
contact strength, unscreened = -0.0242 Ha* a*^3
level shift from contact term = -0.00021 Ry*
semilocal level, empty donor = -0.9999 Ry*
semilocal level, half filled = -0.4589 Ry*
semilocal level, neutral donor = -0.0924 Ry* = -2.51 meV
self-repulsion J, neutral donor = 0.7909 Ry*
total-energy difference E(1) = -0.4879 Ry* = -13.28 meV
integral of level over occupation = -0.4879 Ry*
Gaussian-basis check: level -0.0924 Ry*, half pair energy -0.4879 Ry*
level with screened self-exchange = -1.0000 Ry*
mean radius: correct 1.500 a*, semilocal neutral 2.504 a*
charge seen at r =  2 a*, semilocal neutral donor = 0.19582 (correct tail: 1)
charge seen at r =  5 a*, semilocal neutral donor = 0.01900 (correct tail: 1)
charge seen at r = 10 a*, semilocal neutral donor = 0.00055 (correct tail: 1)
charge seen at r = 20 a*, semilocal neutral donor = 0.00000 (correct tail: 1)
success
```
